# Optimal Field Sharing in a Superjunction Drift Layer

## Definitions and conventions

A superjunction drift layer consists of alternating n and p columns. Each column has width \(d\), length \(L\) and doping \(N\). Let \(x\) run across the columns, with \(x=0\) at an n-column centre, \(x=d/2\) at the junction and \(x=d\) at the next p-column centre. Let \(y\) run from the source end, \(y=0\), to the drain end, \(y=L\).

In the blocking state both columns are fully depleted, so the charge density \(\rho\) is \(+qN\) in the n column and \(-qN\) in the p column, where \(q>0\) is the elementary charge. The end contacts are flat equipotentials: the potential \(\phi\) is zero at the source and \(V\) at the drain. The permittivity \(\varepsilon\) is uniform. The local vertical field, counted positive towards the source, is \(F(x,y)=\partial\phi/\partial y\).

Two design fields are used throughout: \(E_x\), the lateral field at the junction at mid-depth, and \(E_y=V/L\), the mean vertical field. The critical field \(E_c\) is a prescribed constant, and the vector-sum limit is

\[
E_x^2+E_y^2\le E_c^2 . \tag{1}
\]

This is a design rule for the junction away from the column ends; fields at the ends are treated separately below. In the on state only the n columns conduct, with constant mobility \(\mu\), carrier density \(N\) and full width \(d\). \(R\) denotes resistance times area. \(V\) and \(d\) are held fixed, while \(N\) and \(L\) are free.

## Fields of the balanced columns

Write

\[
\phi(x,y)=\frac{V}{L}\,y+\psi(x,y),\qquad
\nabla^2\psi=-\frac{\rho(x)}{\varepsilon}, \tag{2}
\]

with \(\psi=0\) at both ends. The linear part carries the whole applied voltage. Column centres are mirror planes, so \(\partial\psi/\partial x=0\) at \(x=0\) and \(x=d\).

The charge obeys \(\rho(d-x)=-\rho(x)\). Hence \(-\psi(d-x,y)\) satisfies the same equation and boundary conditions as \(\psi(x,y)\), and by uniqueness the two are equal. Setting \(x=d/2\) gives \(\psi(d/2,y)=0\) at every \(y\). The charge therefore adds no vertical field on the junction:

\[
F(d/2,y)=\frac{V}{L}=E_y . \tag{3}
\]

The remaining fields follow from a cosine series, \(\rho=\sum_m\rho_m\cos k_mx\). For a wavenumber \(k=j\pi/d\) the coefficient is

\[
\frac{2}{d}\int_0^d\rho\cos kx\,dx
=\frac{2qN}{dk}\left[2\sin\frac{kd}{2}-\sin kd\right].
\]

The second sine vanishes for integer \(j\), and the first vanishes for even \(j\). The odd terms, \(j=2m+1\), remain:

\[
k_m=\frac{(2m+1)\pi}{d},\qquad
\rho_m=\frac{4qN(-1)^m}{\pi(2m+1)},\qquad m=0,1,2,\ldots \tag{4}
\]

Each amplitude \(f_m(y)\) of \(\psi\) obeys \(f_m''-k_m^2f_m=-\rho_m/\varepsilon\). The constant \(\rho_m/(\varepsilon k_m^2)\) is a particular solution, and a hyperbolic cosine centred at \(L/2\) makes \(f_m\) vanish at both ends:

\[
\psi=\sum_m\frac{\rho_m}{\varepsilon k_m^2}\cos(k_mx)
\left[1-\frac{\cosh k_m(y-L/2)}{\cosh(k_mL/2)}\right]. \tag{5}
\]

The lateral field is \(-\partial\psi/\partial x\). At the junction \(\sin(k_md/2)=(-1)^m\), which cancels the sign in \(\rho_m\):

\[
-\left.\frac{\partial\psi}{\partial x}\right|_{d/2}
=\frac{4qNd}{\pi^2\varepsilon}\sum_m\frac{1}{(2m+1)^2}
\left[1-\frac{\cosh k_m(y-L/2)}{\cosh(k_mL/2)}\right]. \tag{6}
\]

Every term is non-negative and greatest at \(y=L/2\), so mid-depth is the most stressed point of the junction. For \(L\gg d\) the bracket is one there, apart from terms of order \(e^{-\pi L/(2d)}\). Since \(\sum_m(2m+1)^{-2}=\pi^2/8\),

\[
E_x=\frac{qNd}{2\varepsilon}. \tag{7}
\]

Gauss's law gives the same result: the flux through the junction comes from the charge in half an n column, \(qNd/2\) per unit junction area.

## Resistance and its minimum

One period has width \(2d\), of which \(d\) conducts. Per unit depth out of the plane, its resistance is \(L/(q\mu Nd)\) and its area is \(2d\). Thus

\[
R=2d\,\frac{L}{q\mu Nd}=\frac{2L}{q\mu N}. \tag{8}
\]

From (7), \(qN=2\varepsilon E_x/d\), and by definition \(L=V/E_y\). Substitution gives

\[
R=\frac{2V}{E_y}\,\frac{d}{2\mu\varepsilon E_x}
=\frac{Vd}{\mu\varepsilon E_xE_y}. \tag{9}
\]

A larger lateral field permits more doping, and a larger vertical field permits a shorter layer. The two enter as a product, which must be made as large as (1) allows. Since \((E_x-E_y)^2\ge0\),

\[
2E_xE_y\le E_x^2+E_y^2\le E_c^2 . \tag{10}
\]

The first relation is an equality only for equal fields, and the second only when the limit is reached. The minimum is therefore unique:

\[
E_x=E_y=\frac{E_c}{\sqrt2},\qquad
R_{\min}=\frac{2Vd}{\mu\varepsilon E_c^2}. \tag{11}
\]

The corresponding doping and length follow from (7) and \(L=V/E_y\):

\[
N=\frac{\sqrt2\,\varepsilon E_c}{qd},\qquad L=\frac{\sqrt2\,V}{E_c}. \tag{12}
\]

To see how sharp the optimum is, let \(E_y=rE_x\) with the limit reached. Then \(E_x^2=E_c^2/(1+r^2)\) and \(E_xE_y=rE_c^2/(1+r^2)\), so

\[
\frac{R}{R_{\min}}=\frac{1+r^2}{2r}=\frac12\left(r+\frac1r\right). \tag{13}
\]

A ratio of two costs 25%; small departures from \(r=1\) cost only second order.

The equality of the fields belongs to the circular limit. If the material instead tolerates different fields in the two directions, with \((E_x/A)^2+(E_y/B)^2\le1\), the argument of (10) applies to \(E_x/A\) and \(E_y/B\). The optimum becomes \(E_x=A/\sqrt2\), \(E_y=B/\sqrt2\), and \(E_c^2\) in \(R_{\min}\) is replaced by \(AB\).

## The column ends and full depletion

At the source end, differentiating (5) gives the vertical field added by the column charge. For \(L\gg d\), \(\tanh(k_mL/2)\to1\), and

\[
g(x)=\left.\frac{\partial\psi}{\partial y}\right|_{0}
=\frac{4qNd}{\pi^2\varepsilon}\sum_m\frac{(-1)^m\cos k_mx}{(2m+1)^2}. \tag{14}
\]

At \(x=0\) the sum is Catalan's constant \(G\). Using (7),

\[
g(0)=cE_x,\qquad c=\frac{8G}{\pi^2}=0.7425 . \tag{15}
\]

This is the largest value of \(g\). With \(u=\pi x/d\), differentiation of (14) gives

\[
g'(x)=-\frac{4qN}{\pi\varepsilon}\sum_m\frac{(-1)^m\sin(2m+1)u}{2m+1}
=-\frac{qN}{\pi\varepsilon}\ln\frac{1+\sin u}{1-\sin u}.
\]

The sum is the imaginary part of \(\arctan e^{iu}\), which is one quarter of the logarithm. The derivative is negative for \(0<x<d\), apart from an integrable singularity at the junction. So \(g\) falls steadily from \(cE_x\) at the n centre to \(-cE_x\) at the p centre. At the drain the sign of \(g\) is reversed. The extreme vertical fields on the contacts are thus

\[
F_{\max}=E_y+cE_x,\qquad F_{\min}=E_y-cE_x . \tag{16}
\]

The peak lies at the n-column centre at the source and at the p-column centre at the drain.

The lower value decides whether full depletion is consistent. If \(F_{\min}<0\), the potential in the n column near the drain rises above \(V\), and electrons collect there; the p column near the source collects holes in the same way. Conversely, \(\rho\) does not depend on \(y\), so differentiating Poisson's equation gives \(\nabla^2F=0\) throughout the layer. With mirror planes at the sides, \(F\) then takes its minimum on a contact. Hence

\[
E_y\ge cE_x \tag{17}
\]

ensures that \(\phi\) rises steadily from source to drain and has no such pocket. The equal-field design satisfies this because \(c<1\).

## Imposing the limit at every point

At equal fields the end peak is \((1+c)E_c/\sqrt2\), which exceeds \(E_c\). The optimum (11) therefore requires that the ends be relieved by shaping, or that their short field peaks be judged by another criterion. If \(|\mathbf E|\le E_c\) is demanded everywhere with flat ends, the optimum changes.

Inside a column \(\rho\) is constant, so each field component is harmonic and

\[
\nabla^2|\mathbf E|^2=2\sum_i|\nabla E_i|^2\ge0 .
\]

The maximum of \(|\mathbf E|\) consequently lies on a junction or a contact. By (3) and (6) the junction maximum is \(\sqrt{E_x^2+E_y^2}\); by (16) the contact maximum is \(E_y+cE_x\). Squaring and comparing shows that the contact value is the larger when

\[
\frac{E_y}{E_x}\ge\frac{1-c^2}{2c}=0.302 . \tag{18}
\]

Condition (17) already demands a ratio of at least 0.7425, so in every fully depleted design of this kind the end peak governs. The limit becomes \(E_y+cE_x\le E_c\). Two positive numbers of bounded sum have their greatest product when they are equal, so

\[
E_y=cE_x=\frac{E_c}{2},\qquad
R=\frac{4cVd}{\mu\varepsilon E_c^2}=2c\,R_{\min}. \tag{19}
\]

The resistance is 48.5% above \(R_{\min}\). This design also has \(F_{\min}=0\): it stands at the edge of full depletion, with no margin for charge imbalance.

## When conductance is not proportional to doping

Mobility, donor ionization and the conducting width all depend on doping. Let \(\mathcal G(E_x)\) be the carrier density times \(q\mu\) times the open width of an n column. Then \(R=2dL/\mathcal G=2dV/(E_y\mathcal G)\). Put \(E_x=E_c\sin\theta\) and \(E_y=E_c\cos\theta\), and define \(s=d\ln\mathcal G/d\ln E_x\). Because \(d\ln E_x/d\theta=\cot\theta\), stationarity of \(\ln(E_y\mathcal G)\) requires

\[
-\tan\theta+s\cot\theta=0\quad\Longrightarrow\quad
\frac{E_x^2}{E_y^2}=s . \tag{20}
\]

The ideal case has \(\mathcal G\propto E_x\), hence \(s=1\) and equal fields. A mobility or ionized fraction that falls with doping lowers \(s\) and favours a smaller lateral field.

Built-in depletion acts the other way. At zero bias each side of the symmetric junction is depleted to a depth \(w\). The field there is a triangle of height \(qNw/\varepsilon\) and base \(2w\), whose area is the built-in voltage \(V_b\). Thus \(qNw^2/\varepsilon=V_b\). With (7), and two junctions per column,

\[
w=\sqrt{\frac{\varepsilon V_b}{qN}},\qquad
\frac{2w}{d}=\sqrt{\frac{2V_b}{E_xd}} . \tag{21}
\]

More doping opens the column, which raises \(s\). Equation (21) also limits the linear gain from narrow columns in (11): at fixed \(E_x\) the column is closed when \(d=d_0=2V_b/E_x\). With fields, mobility and ionization held fixed, \(R\propto d/(1-\sqrt{d_0/d})\). Setting \(v=\sqrt d\) and \(v_0=\sqrt{d_0}\) turns this into \(v^3/(v-v_0)\), whose derivative vanishes when \(3(v-v_0)=v\). The best width is then \(d=9d_0/4\).

## Example: a 3300 V layer in 4H-SiC

Take \(V=3300\) V, \(d=2\) µm, \(E_c=2\) MV/cm, relative permittivity 9.7 and \(\mu=600\) cm²/Vs. The permittivity is \(\varepsilon=8.588\times10^{-13}\) F/cm. Equations (11) and (12) give \(E_x=E_y=1.414\) MV/cm and

\[
L=\frac{1.414\times3300\ \mathrm V}{2\times10^6\ \mathrm{V/cm}}
=23.3\ \text{µm},
\]

\[
N=\frac{1.414\,(8.588\times10^{-13})(2\times10^6)}
{(1.602\times10^{-19})(2\times10^{-4})}\ \mathrm{cm^{-3}}
=7.58\times10^{16}\ \mathrm{cm^{-3}} .
\]

Equation (8) then yields

\[
R_{\min}=\frac{2(23.33\times10^{-4})}
{(1.602\times10^{-19})(600)(7.581\times10^{16})}\ \Omega\,\mathrm{cm^2}
=0.640\ \mathrm{m\Omega\,cm^2}.
\]

A numerical minimization, using the lateral field from a two-dimensional solution of Poisson's equation, finds the same fields and resistance. That solution gives an end peak of 2.463 MV/cm, against 2.464 MV/cm from (16). The field at the opposite end is 0.364 MV/cm, so the columns are fully depleted.

With the 2 MV/cm limit imposed everywhere, (19) gives \(E_x=1.35\) MV/cm and \(E_y=1.00\) MV/cm. The doping barely changes, to \(7.22\times10^{16}\) cm⁻³, but the length grows to 33 µm and the resistance to 0.951 mΩ cm². A search over the computed field map gives a resistance ratio of 1.482, against 1.485 from (19).

**On-state corrections.** The mobility is now modelled as \(950/[1+(N/2\times10^{17}\,\mathrm{cm^{-3}})^{0.6}]\) cm²/Vs at 300 K, which gives 609 cm²/Vs here. For one donor level of depth \(E_d=0.07\) eV with twofold spin degeneracy, the carrier density \(n\) satisfies \(n^2/(N-n)=(N_c/2)e^{-E_d/k_BT}\). With an effective density of states \(N_c=1.7\times10^{19}\) cm⁻³, 89% of the donors are ionized. For \(V_b=3\) V, (21) gives \(w=0.146\) µm and an open fraction of 0.854. Together,

\[
R\simeq0.640\times\frac{600}{609}\times\frac{1}{0.893\times0.854}
\simeq0.83\ \mathrm{m\Omega\,cm^2}.
\]

Minimizing again with these dependences gives \(E_x=1.33\) and \(E_y=1.50\) MV/cm. The square of their ratio is 0.787, equal to the computed slope \(s\), as (20) requires. The resistance falls by only 0.7% relative to the equal-field design, because the optimum is flat. At 450 K, with the mobility scaled as \(T^{-2.4}\), \(N_c\) as \(T^{3/2}\) and \(V_b\) held fixed, the equal-field design has \(R=2.0\) mΩ cm².

For these fields \(d_0=2(3\ \mathrm V)/(1.414\times10^6\ \mathrm{V/cm})=42\) nm, and the best width in the fixed-mobility estimate is 95 nm. By (12) the doping would then be about \(1.6\times10^{18}\) cm⁻³, where the assumptions of fixed mobility and ionization fail. With the doping-dependent mobility and ionization used above, the equal-field resistance is least at a width of about 270 nm, where it is 0.42 mΩ cm². In this model narrowing thus stops helping well before 95 nm.

**Charge imbalance.** Let the dopings be \(N(1\pm\delta/2)\) in the n and p columns. The mean charge density is \(qN\delta/2\), so the laterally averaged vertical field has slope \(-qN\delta/(2\varepsilon)\). Its mean over \(L\) stays at \(V/L\), and its rise at the source is half the total change:

\[
\Delta F=\frac{qN\delta L}{4\varepsilon}=E_x\frac{\delta L}{2d}. \tag{22}
\]

For \(\delta=3\%\) this is 0.247 MV/cm, and the end peak becomes 2.71 MV/cm. The drain-end minimum falls by the same amount. It reaches zero in the equal-field design when \(\delta=2d(1-c)/L\), or 4.4%. Limit (1) has no margin either: at 3% the vertical field on the junction rises linearly towards the source, and the total field peaks at about 2.13 MV/cm some 2.7 µm from it, where the rise is three quarters of \(\Delta F\) and the lateral field is nearly full. Long, narrow columns are therefore sensitive to small relative doping errors.

**Avalanche and tunnelling.** The limit of 2 MV/cm is not itself an avalanche calculation. For a rough one, let the hole ionization rate be \(a\,e^{-b/|\mathbf E|}\), with \(a=3.4\times10^8\) cm⁻¹, \(b=25\) MV/cm along the c axis, taken as vertical, and \(a=3.0\times10^7\) cm⁻¹, \(b=16\) MV/cm in the basal plane. For an oblique field, define \(p_x=(|E_{\rm lat}|/b_{\rm basal})^2\), \(p_y=(F/b_c)^2\) and \(\eta=p_x/(p_x+p_y)\), where \(E_{\rm lat}\) is the local lateral field, and interpolate by

\[
\alpha=a_{\rm basal}^{\eta}\,a_c^{1-\eta}\,e^{-1/\sqrt{p_x+p_y}} . \tag{23}
\]

If holes are the stronger ionizing carrier, \(\int\alpha\,ds<1\) along a field line excludes avalanche on that line: with \(\alpha_e\) the electron ionization rate, breakdown requires the hole-initiated integral \(\int\alpha\,e^{-\int(\alpha-\alpha_e)\,ds'}\,ds\) to reach one, where the inner integral runs from the point at which holes enter the line. For \(\alpha_e\le\alpha\) the exponential factor is at most one, so this integral cannot exceed \(\int\alpha\,ds\). The integral is about 0.25 along an n-column centre, end peak included, and a little less, 0.22 to 0.23, along a field line crossing the junction at mid-depth. In this model the end peak above 2 MV/cm is thus too short to cause avalanche on the centre line. With 3% imbalance the centre-line integral rises to about three quarters, so much of the margin is spent.

For band-to-band tunnelling through a triangular barrier, with a gap \(E_g\) of about 3.3 eV and a mass \(m\) of 0.2 electron masses, the exponent \(4\sqrt{2m}\,E_g^{3/2}/(3q\hbar F)\) is about 70 at the balanced end peak. Tunnelling is negligible in this estimate. So is degeneracy, since \(n/N_c=0.004\).

**Relation to real devices.** The material parameters are rough values for 4H-SiC, and 3300 V is a practical voltage class. Columns 2 µm wide and 23 µm long, balanced to a few per cent, are a demanding target for fabrication. In the model above, doping-dependent mobility, incomplete ionization and built-in depletion together move the drift resistance from 0.64 to about 0.83 mΩ cm² at 300 K; channel, contact and substrate resistances come on top. This figure depends on the single donor level assumed. Nitrogen in 4H-SiC occupies two sites; with half the donors on each, levels of 52 and 92 meV give 87% ionization and 0.85 mΩ cm², while levels of 61 and 126 meV give 74% and 1.0 mΩ cm². The equal-field rule is a sound starting point when the circular limit (1) suits the material, the columns are nearly balanced, their ends are relieved or separately checked for avalanche, and conductance is nearly proportional to doping. It remains a starting point only: if the circular limit is replaced by requiring the largest hole integral of (23) over field lines to equal one, the constant-mobility resistance of this example is least near \(E_y/E_x\approx0.8\), and equal fields cost about 6%. The numerical output lists the main values.

## Table of computed values

```
Blocking voltage: 3300 V
Column width: 2 um
Critical field: 2 MV/cm
Relative permittivity: 9.7
Constant mobility: 600 cm2/Vs
Equal-field Ex = Ey: 1.414 MV/cm
Equal-field doping: 7.581e+16 cm^-3
Equal-field length: 23.33 um
Equal-field resistance: 0.6404 mohm cm2
Numerical optimum Ex: 1.414 MV/cm
Numerical optimum Ey: 1.414 MV/cm
Numerical minimum resistance: 0.6404 mohm cm2
Resistance penalty at Ey/Ex = 2: 1.25 (ratio)
End factor c: 0.7425
End peak, 2D solution: 2.463 MV/cm
End peak, series: 2.464 MV/cm
Opposite-end field, series: 0.3642 MV/cm
Limit everywhere: Ex: 1.347 MV/cm
Limit everywhere: Ey: 1 MV/cm
Limit everywhere: doping: 7.22e+16 cm^-3
Limit everywhere: length: 33 um
Limit everywhere: resistance: 0.9509 mohm cm2
Limit everywhere: R/R_min, formula: 1.485
Limit everywhere: R/R_min, 2D search: 1.482
Mobility law: 950 cm2/Vs, 2.0e+17 cm^-3, power 0.6, T power -2.4
Donor depth: 0.07 eV
Effective density of states, 300 K: 1.7e+19 cm^-3
Built-in voltage: 3 V
Mobility at equal-field doping, 300 K: 609 cm2/Vs
Ionized donor fraction, 300 K: 0.893
Depletion per junction side, on state: 0.146 um
Open fraction of n column: 0.854
Carriers / density of states: 0.004
Practical R, equal fields, 300 K: 0.8261 mohm cm2
Practical optimum Ex: 1.327 MV/cm
Practical optimum Ey: 1.496 MV/cm
Log slope s at practical optimum: 0.7866
Practical minimum R, 300 K: 0.8205 mohm cm2
Practical R, equal fields, 450 K: 2.009 mohm cm2
Charge imbalance: 3 %
Mean end-field rise from imbalance: 0.247 MV/cm
End peak with imbalance: 2.71 MV/cm
Hole ionization, c axis: 3.4e+08 /cm, 25 MV/cm
Hole ionization, basal: 3.0e+07 /cm, 16 MV/cm
Ionization integral, column centre: 0.25
Ionization integral, junction crossing: 0.23
Ionization integral, centre, imbalance: 0.77
Tunnelling inputs: gap 3.26 eV, mass 0.2 electron masses
Tunnelling exponent at end peak: 73
```
